# Through-plane heat conduction in oxide crossed by copper vias: test program

```python
# Result under test: straight, continuous vias (area fraction f, conductivity
# K_CU) in oxide (K_OX), between two isothermal faces, give the through-plane
# conductivity  k_z = f*K_CU + (1 - f)*K_OX.
# The heat equation is solved by finite volumes and the conductivity is read
# from its definition, k = Q*L/(A*dT): Q heat flow, L thickness, A total area,
# dT temperature difference of the faces. SI units throughout.
import numpy as np
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

K_CU, K_OX = 400.0, 1.4
FRACTION = 0.01
THICKNESS = 5e-6
VIA_RADIUS, CELL_RADIUS = 0.5e-6, 5e-6
GAP = 0.1e-6
MEAN_FLUX = 1e6


def solve_network(n, links, cold, g_cold, top, g_top=None, top_heat=None):
    """Node temperatures; cold face at 0 K, top face at 1 K or given heat."""
    i = np.concatenate([link[0].ravel() for link in links])
    j = np.concatenate([link[1].ravel() for link in links])
    g = np.concatenate([link[2].ravel() for link in links])
    w = coo_matrix((g, (i, j)), shape=(n, n)).tocsr()
    w = w + w.T
    diagonal = np.asarray(w.sum(axis=1)).ravel()
    source = np.zeros(n)
    diagonal[cold] += g_cold
    if top_heat is None:
        diagonal[top] += g_top
        source[top] += g_top
    else:
        source[top] += top_heat
    return spsolve((diags(diagonal) - w).tocsc(), source)


def round_via(refine, gap=0.0, uniform_flux=False):
    """Axisymmetric cell with one via, optionally cut by an oxide gap."""
    r = np.concatenate([np.linspace(0, VIA_RADIUS, 8 * refine + 1),
                        np.geomspace(VIA_RADIUS, CELL_RADIUS,
                                     24 * refine + 1)[1:]])
    nr, nz = len(r) - 1, 200 * refine
    dz = THICKNESS / nz
    rc = (r[1:] + r[:-1]) / 2
    zc = (np.arange(nz) + 0.5) * dz
    in_via = rc < VIA_RADIUS
    metal = in_via[:, None] & (np.abs(zc - THICKNESS / 2) > gap / 2)[None, :]
    k = np.where(metal, K_CU, K_OX)
    area = np.pi * np.diff(r**2)
    total_area = area.sum()
    half = dz / 2 / (k * area[:, None])
    g_axial = 1 / (half[:, :-1] + half[:, 1:])
    outer = np.log(r[1:-1] / rc[:-1])[:, None]
    inner = np.log(rc[1:] / r[1:-1])[:, None]
    g_radial = 2 * np.pi * dz / (outer / k[:-1] + inner / k[1:])
    node = np.arange(nr * nz).reshape(nr, nz)
    links = [(node[:, :-1], node[:, 1:], g_axial),
             (node[:-1], node[1:], g_radial)]
    cold, top = node[:, 0], node[:, -1]
    g_cold, g_top = 1 / half[:, 0], 1 / half[:, -1]
    if uniform_flux:
        t = solve_network(nr * nz, links, cold, g_cold, top, top_heat=area)
        heat_in = area
        face = t[top] + area * half[:, -1]
        drop = (area * face).sum() / total_area
    else:
        t = solve_network(nr * nz, links, cold, g_cold, top, g_top=g_top)
        heat_in = g_top * (1 - t[top])
        drop = 1.0
    heat_out = (g_cold * t[cold]).sum()
    assert abs(heat_out / heat_in.sum() - 1) < 1e-6  # energy conservation
    k_apparent = heat_in.sum() * THICKNESS / (total_area * drop)
    copper_share = heat_in[in_via].sum() / heat_in.sum()
    profile_error = np.abs(t.reshape(nr, nz) - zc / THICKNESS).max()
    return k_apparent, copper_share, profile_error


def voxel_block(k):
    """Through-plane conductivity of a block of unit cubes, k[x, y, z]."""
    nx, ny, nz = k.shape
    node = np.arange(k.size).reshape(k.shape)
    links = []
    for axis in range(3):
        size = k.shape[axis]
        low, high = np.arange(size - 1), np.arange(1, size)
        g = 2 / (1 / k.take(low, axis) + 1 / k.take(high, axis))
        links.append((node.take(low, axis), node.take(high, axis), g))
    cold, top = node[:, :, 0].ravel(), node[:, :, -1].ravel()
    g_cold, g_top = 2 * k[:, :, 0].ravel(), 2 * k[:, :, -1].ravel()
    t = solve_network(k.size, links, cold, g_cold, top, g_top=g_top)
    return (g_top * (1 - t[top])).sum() * nz / (nx * ny)


# Derived formulas
copper_term = FRACTION * K_CU
oxide_term = (1 - FRACTION) * K_OX
k_parallel = copper_term + oxide_term
k_series = 1 / (FRACTION / K_CU + (1 - FRACTION) / K_OX)
share = copper_term / k_parallel
assert abs((VIA_RADIUS / CELL_RADIUS)**2 - FRACTION) < 1e-12
assert round(k_parallel, 2) == 5.39

# Continuous round via: conductivity, heat share and linear profile
k_round, share_round, profile_error = round_via(1)
assert abs(k_round / k_parallel - 1) < 1e-6
assert abs(share_round - share) < 1e-6
assert profile_error < 1e-6

# Scattered square vias, two of them touching: 4 of 400 columns are copper
scattered = np.full((20, 20, 8), K_OX)
for x, y in [(2, 3), (2, 4), (11, 17), (16, 6)]:
    scattered[x, y, :] = K_CU
k_scattered = voxel_block(scattered)
assert abs(k_scattered / k_parallel - 1) < 1e-6

# The same copper as a flat sheet: 1 of 100 layers is copper
sheet = np.full((2, 2, 100), K_OX)
sheet[:, :, 40] = K_CU
k_sheet = voxel_block(sheet)
assert abs(k_sheet / k_series - 1) < 1e-6

# Interrupted via: between the bounds without and with free sideways flow
k_gap_coarse = round_via(1, gap=GAP)[0]
k_gap = round_via(2, gap=GAP)[0]
metal_length = THICKNESS - GAP
gap_lower = (FRACTION * THICKNESS / (metal_length / K_CU + GAP / K_OX)
             + oxide_term)
gap_upper = THICKNESS / (metal_length / k_parallel + GAP / K_OX)
assert gap_lower < k_gap < gap_upper < k_parallel
# 3 percent: discretization error near the sharp via edges
assert abs(k_gap_coarse / k_gap - 1) < 0.03

# Uniform flux on the top face: heat must cross oxide sideways to reach the
# via, and this resistance keeps the apparent conductivity below k_parallel
k_flux_coarse = round_via(1, uniform_flux=True)[0]
k_flux = round_via(2, uniform_flux=True)[0]
assert k_series < k_flux < k_parallel
assert abs(k_flux_coarse / k_flux - 1) < 0.03

# Worked example
drop_vias = MEAN_FLUX * THICKNESS / k_parallel
drop_oxide = MEAN_FLUX * THICKNESS / K_OX
flux_cu = K_CU * drop_vias / THICKNESS
flux_ox = K_OX * drop_vias / THICKNESS
assert abs((FRACTION * flux_cu + (1 - FRACTION) * flux_ox)
           / MEAN_FLUX - 1) < 1e-12

print("INPUTS")
print(f"copper conductivity: {K_CU:.0f} W/(m K)")
print(f"oxide conductivity: {K_OX:.1f} W/(m K)")
print(f"copper area fraction: {FRACTION:.2f}")
print(f"layer thickness: {THICKNESS*1e6:.1f} um")
print(f"via diameter: {2*VIA_RADIUS*1e6:.1f} um")
print(f"cell diameter: {2*CELL_RADIUS*1e6:.1f} um")
print(f"mean heat flux: {MEAN_FLUX:.1e} W/m^2")
print(f"mean heat flux, converted: {MEAN_FLUX/1e4:.0f} W/cm^2")
print("PARALLEL RULE")
print(f"copper term: {copper_term:.3f} W/(m K)")
print(f"oxide term: {oxide_term:.3f} W/(m K)")
print(f"through-plane conductivity: {k_parallel:.3f} W/(m K)")
print(f"rounded: {k_parallel:.2f} W/(m K)")
print(f"converted: {k_parallel/100:.4f} W/(cm K)")
print(f"gain over plain oxide: {k_parallel/K_OX:.2f} times")
print(f"heat carried by copper: {100*share:.1f} percent")
print("HEAT EQUATION SOLVED NUMERICALLY")
print(f"round continuous via: {k_round:.3f} W/(m K)")
print(f"scattered square vias: {k_scattered:.3f} W/(m K)")
print(f"largest departure from linear profile: {profile_error:.0e} of dT")
print("SAME COPPER AS A FLAT SHEET")
print(f"series rule: {k_series:.3f} W/(m K)")
print(f"numerical solution: {k_sheet:.3f} W/(m K)")
print("TEMPERATURE DROPS AND LOCAL FLUXES")
print(f"drop with vias: {drop_vias:.3f} K")
print(f"drop in plain oxide: {drop_oxide:.3f} K")
print(f"flux in copper: {flux_cu:.3e} W/m^2")
print(f"flux in oxide: {flux_ox:.3e} W/m^2")
print("VIA CUT BY AN OXIDE GAP AT MID-HEIGHT")
print(f"gap: {GAP*1e6:.1f} um")
print(f"lower bound: {gap_lower:.2f} W/(m K)")
print(f"upper bound: {gap_upper:.2f} W/(m K)")
print(f"numerical, coarse grid: {k_gap_coarse:.2f} W/(m K)")
print(f"numerical, fine grid: {k_gap:.2f} W/(m K)")
print("CONTINUOUS VIA, UNIFORM FLUX ON TOP FACE")
print(f"apparent conductivity, coarse grid: {k_flux_coarse:.2f} W/(m K)")
print(f"apparent conductivity, fine grid: {k_flux:.2f} W/(m K)")
print("success")
```

Output:

```
INPUTS
copper conductivity: 400 W/(m K)
oxide conductivity: 1.4 W/(m K)
copper area fraction: 0.01
layer thickness: 5.0 um
via diameter: 1.0 um
cell diameter: 10.0 um
mean heat flux: 1.0e+06 W/m^2
mean heat flux, converted: 100 W/cm^2
PARALLEL RULE
copper term: 4.000 W/(m K)
oxide term: 1.386 W/(m K)
through-plane conductivity: 5.386 W/(m K)
rounded: 5.39 W/(m K)
converted: 0.0539 W/(cm K)
gain over plain oxide: 3.85 times
heat carried by copper: 74.3 percent
HEAT EQUATION SOLVED NUMERICALLY
round continuous via: 5.386 W/(m K)
scattered square vias: 5.386 W/(m K)
largest departure from linear profile: 3e-13 of dT
SAME COPPER AS A FLAT SHEET
series rule: 1.414 W/(m K)
numerical solution: 1.414 W/(m K)
TEMPERATURE DROPS AND LOCAL FLUXES
drop with vias: 0.928 K
drop in plain oxide: 3.571 K
flux in copper: 7.427e+07 W/m^2
flux in oxide: 2.599e+05 W/m^2
VIA CUT BY AN OXIDE GAP AT MID-HEIGHT
gap: 0.1 um
lower bound: 1.98 W/(m K)
upper bound: 5.10 W/(m K)
numerical, coarse grid: 2.24 W/(m K)
numerical, fine grid: 2.25 W/(m K)
CONTINUOUS VIA, UNIFORM FLUX ON TOP FACE
apparent conductivity, coarse grid: 1.92 W/(m K)
apparent conductivity, fine grid: 1.92 W/(m K)
success
```
